# Hessian indices of three hole states of the water cation: a numerical check

```python
"""
Result under test: UHF states of H2O+ with the hole in 1b1, 3a1 or 1b2,
converged with fixed occupations per irrep, have 0, 1 and 2 negative Hessian
eigenvalues for real orbital rotations without spatial symmetry constraints,
and the same numbers again for purely imaginary rotations.
Symbols: i,j occupied; a,b virtual; F Fock matrix; x_ai rotation amplitudes;
real Hessian = 2(A+B), imaginary Hessian = 2(A-B).
The molecule lies in the yz plane; B1 is odd in x, B2 is odd in y.
Energies are in hartree unless a label says otherwise.
"""
import numpy as np
from scipy.linalg import eigh, expm, orth
from scipy.constants import physical_constants
from pyscf import gto, scf

EV = physical_constants['Hartree energy in eV'][0]
bond, angle = 1.81, 104.5
half = np.radians(angle / 2)
atoms = [('O', (0., 0., 0.)),
         ('H', (0., bond * np.sin(half), bond * np.cos(half))),
         ('H', (0., -bond * np.sin(half), bond * np.cos(half)))]
neutral_mol = gto.M(atom=atoms, unit='Bohr', basis='cc-pvdz', verbose=0)
mol = gto.M(atom=atoms, unit='Bohr', basis='cc-pvdz', charge=1, spin=1,
            verbose=0)
S = mol.intor('int1e_ovlp')
hcore = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e', aosym='s1')
n = len(S)
eri = eri.reshape(n, n, n, n)
coulomb = eri.reshape(n * n, n * n)
exchange = np.ascontiguousarray(eri.transpose(0, 3, 1, 2)).reshape(n*n, n*n)
enuc = mol.energy_nuc()

# Symmetry operations on the basis, found from basis function values in space
rng = np.random.default_rng(4)
points = rng.normal(size=(400, 3)) * 1.5


def reflection(axis):
    mirrored = points.copy()
    mirrored[:, axis] *= -1
    T = np.linalg.lstsq(mol.eval_gto('GTOval_sph', points),
                        mol.eval_gto('GTOval_sph', mirrored), rcond=None)[0]
    assert np.abs(T - np.rint(T)).max() < 1e-6
    return np.rint(T)


Rx, Ry = reflection(0), reflection(1)
assert np.allclose(Rx.T @ hcore @ Rx, hcore, atol=1e-9)
assert np.allclose(Ry.T @ hcore @ Ry, hcore, atol=1e-9)
signs = {'A1': (1, 1), 'A2': (-1, -1), 'B1': (-1, 1), 'B2': (1, -1)}
name_of = {v: k for k, v in signs.items()}
one = np.eye(n)
adapted = {g: orth((one + sx * Rx) @ (one + sy * Ry) / 4)
           for g, (sx, sy) in signs.items()}
assert sum(u.shape[1] for u in adapted.values()) == n


def product(g1, g2):
    return name_of[tuple(p * q for p, q in zip(signs[g1], signs[g2]))]


def density(C, nocc):
    return np.array([c[:, :m] @ c[:, :m].conj().T for c, m in zip(C, nocc)])


def fock(D):
    J = (coulomb @ (D[0] + D[1]).real.ravel()).reshape(n, n)
    result = []
    for d in D:
        K = exchange @ d.real.ravel()
        if np.iscomplexobj(d):
            K = K + 1j * (exchange @ d.imag.ravel())
        result.append(hcore + J - K.reshape(n, n))
    return np.array(result)


def energy_from(D, F):
    return enuc + 0.5 * sum(np.sum((hcore + f) * d.T).real
                            for f, d in zip(F, D))


def energy(C, nocc):
    D = density(C, nocc)
    return energy_from(D, fock(D))


def constrained_scf(occupation, F):
    """SCF with DIIS; occupation holds one irrep dictionary per spin."""
    nocc = [sum(o.values()) for o in occupation]
    focks, errors = [], []
    for _ in range(200):
        C, labels = [], []
        for f, occ in zip(F, occupation):
            filled, empty = [], []
            for g, U in adapted.items():
                e, v = eigh(U.T @ f @ U, U.T @ S @ U)
                for k in range(len(e)):
                    target = filled if k < occ.get(g, 0) else empty
                    target.append((e[k], g, U @ v[:, k]))
            filled.sort(key=lambda t: t[0])
            empty.sort(key=lambda t: t[0])
            C.append(np.array([t[2] for t in filled + empty]).T)
            labels.append([t[1] for t in filled + empty])
        D = density(C, nocc)
        Fnew = fock(D)
        err = np.array([c.T @ (f @ d @ S - S @ d @ f) @ c
                        for c, f, d in zip(C, Fnew, D)])
        if np.abs(err).max() < 1e-8:
            eps = [np.diag(c.T @ f @ c) for c, f in zip(C, Fnew)]
            return dict(C=C, labels=labels, D=D, F=Fnew, eps=eps, nocc=nocc,
                        E=energy_from(D, Fnew))
        focks, errors = (focks + [Fnew])[-8:], (errors + [err.ravel()])[-8:]
        m = len(focks)
        overlap = np.array([[p @ q for q in errors] for p in errors])
        M = np.zeros((m + 1, m + 1))
        M[:m, :m] = overlap / overlap.diagonal().max()
        M[m, :m] = M[:m, m] = 1
        rhs = np.zeros(m + 1)
        rhs[m] = 1
        weights = np.linalg.lstsq(M, rhs, rcond=None)[0][:m]
        F = sum(w * f for w, f in zip(weights, focks))
    raise AssertionError('SCF did not converge')


def rotate(C, nocc, x):
    result, start = [], 0
    for c, m in zip(C, nocc):
        size = m * (n - m)
        part = x[start:start + size].reshape(m, n - m)
        start += size
        if np.any(part):
            K = np.zeros((n, n), dtype=x.dtype)
            K[m:, :m] = part.T
            K[:m, m:] = -part.conj()
            c = c @ expm(K)
        result.append(c)
    return result


def gradient(C, nocc, phase=1.0):
    F = fock(density(C, nocc))
    parts = [(c[:, m:].conj().T @ f @ c[:, :m]).T.ravel()
             for c, f, m in zip(C, F, nocc)]
    return 2 * (np.conj(phase) * np.concatenate(parts)).real


def response_matrices(C, nocc):
    """The matrices A and B over all alpha and beta occupied-virtual pairs."""
    F = fock(density(C, nocc))
    O = [c[:, :m] for c, m in zip(C, nocc)]
    V = [c[:, m:] for c, m in zip(C, nocc)]
    A, B = [], []
    for s in range(2):
        left = np.einsum('pqrs,pi,qa->iars', eri, O[s], V[s], optimize=True)
        rowA, rowB = [], []
        for t in range(2):
            G = np.einsum('iars,rj,sb->iajb', left, O[t], V[t], optimize=True)
            a, b = G.copy(), G.copy()
            if s == t:
                direct = np.einsum('pqrs,pi,qj,ra,sb->iajb', eri, O[s], O[s],
                                   V[s], V[s], optimize=True)
                Foo, Fvv = O[s].T @ F[s] @ O[s], V[s].T @ F[s] @ V[s]
                a += np.einsum('ij,ab->iajb', np.eye(len(Foo)), Fvv)
                a -= np.einsum('ij,ab->iajb', Foo, np.eye(len(Fvv)))
                a -= direct
                b -= G.transpose(0, 3, 2, 1)
            shape = (G.shape[0] * G.shape[1], G.shape[2] * G.shape[3])
            rowA.append(a.reshape(shape))
            rowB.append(b.reshape(shape))
        A.append(rowA)
        B.append(rowB)
    return np.block(A), np.block(B)


def numerical_hessian(C, nocc, phase, size, h=1e-3):
    H = np.zeros((size, size))
    for k in range(size):
        x = np.zeros(size, dtype=type(phase))
        x[k] = h * phase
        H[:, k] = (gradient(rotate(C, nocc, x), nocc, phase)
                   - gradient(rotate(C, nocc, -x), nocc, phase)) / (2 * h)
    return H


def descend(C, nocc, mode):
    """Follow a mode downhill, using absolute Hessian eigenvalues."""
    C = rotate(C, nocc, 0.3 * mode)
    for _ in range(60):
        E, g = energy(C, nocc), gradient(C, nocc)
        if np.abs(g).max() < 1e-6:
            return E
        A, B = response_matrices(C, nocc)
        w, U = eigh(2 * (A + B))
        step = -U @ ((U.T @ g) / np.maximum(np.abs(w), 0.05))
        step *= min(1.0, 0.4 / np.linalg.norm(step))
        for _ in range(30):
            trial = rotate(C, nocc, step)
            if energy(trial, nocc) < E + 1e-11:
                break
            step = step / 2
        C = trial
    raise AssertionError('descent did not converge')


full = {'A1': 3, 'B1': 1, 'B2': 1}
guess = np.asarray(scf.RHF(neutral_mol).get_init_guess())
neutral = constrained_scf([full, full], fock(np.array([guess, guess]) / 2))
states = {}
for hole in ('B1', 'A1', 'B2'):
    beta = dict(full)
    beta[hole] -= 1
    states[hole] = constrained_scf([full, beta], neutral['F'])
assert states['B1']['E'] < states['A1']['E'] < states['B2']['E']
library = scf.UHF(mol)
size = sum(m * (n - m) for m in states['B1']['nocc'])

print(f'OH length {bond:.2f} bohr; HOH angle {angle:.1f} degrees')
print(f'cc-pVDZ basis functions: {n}; real rotation parameters: {size}')
print(f"neutral RHF energy: {neutral['E']:.6f} hartree")
worst_fd = worst_curvature = 0.0
for expected, (hole, st) in enumerate(states.items()):
    C, nocc, E = st['C'], st['nocc'], st['E']
    assert abs(library.energy_tot(st['D']) - E) < 1e-8
    assert np.abs(gradient(C, nocc)).max() < 1e-6
    A, B = response_matrices(C, nocc)
    pair_irrep = np.array([product(st['labels'][s][i], st['labels'][s][a])
                           for s in range(2) for i in range(nocc[s])
                           for a in range(nocc[s], n)])
    different = pair_irrep[:, None] != pair_irrep[None, :]
    spectra, indices = [], []
    for phase, H in ((1.0, 2 * (A + B)), (1j, 2 * (A - B))):
        assert np.abs(H[different]).max() < 1e-7
        numeric = numerical_hessian(C, nocc, phase, size)
        deviation = np.abs(numeric - H).max()
        worst_fd = max(worst_fd, deviation)
        assert deviation < 1e-3
        w, U = eigh(H)
        wn = np.linalg.eigvalsh((numeric + numeric.T) / 2)
        assert np.abs(w).min() > 1e-3
        assert np.sum(w < 0) == np.sum(wn < 0) == expected
        for k in range(max(1, expected)):
            h = 0.01
            x = h * phase * U[:, k]
            second = (energy(rotate(C, nocc, x), nocc) - 2 * E
                      + energy(rotate(C, nocc, -x), nocc)) / h**2
            worst_curvature = max(worst_curvature, abs(second - w[k]))
            assert abs(second - w[k]) < 5e-4
        spectra.append((w, U))
        indices.append(int(np.sum(w < 0)))
    symmetric = pair_irrep == 'A1'
    lowest_symmetric = np.linalg.eigvalsh(
        2 * (A + B)[np.ix_(symmetric, symmetric)])[0]
    assert lowest_symmetric > 0
    cross = C[0][:, :nocc[0]].T @ S @ C[1][:, :nocc[1]]
    spin_squared = 0.75 + nocc[1] - np.sum(cross**2)
    koopmans = -max(e for e, g in zip(neutral['eps'][1][:5],
                                     neutral['labels'][1][:5]) if g == hole)
    ionization = E - neutral['E']
    print(f'2{hole}: UHF energy {E:.6f} hartree; <S^2> {spin_squared:.4f}')
    print(f'  SCF-difference ionization energy {ionization:.5f} hartree'
          f' = {ionization * EV:.2f} eV')
    print(f'  minus neutral orbital energy {koopmans:.5f} hartree')
    print(f'  index: real {indices[0]}, imaginary {indices[1]},'
          f' complex total {sum(indices)}')
    for label, (w, U) in zip(('real', 'imaginary'), spectra):
        print(f'  lowest {label} Hessian eigenvalues (hartree): '
              + ', '.join(f'{v:.5f}' for v in w[:3]))
    print('  lowest real eigenvalue in A1 block: '
          f'{lowest_symmetric:.5f} hartree')

    w, U = spectra[0]
    for k in range(indices[0]):
        weights = {g: np.sum(U[pair_irrep == g, k]**2) for g in signs}
        mode_irrep = max(weights, key=weights.get)
        assert weights[mode_irrep] > 1 - 1e-8
        target = product(hole, mode_irrep)
        labels, eps, m = st['labels'][1], st['eps'][1], nocc[1]
        donor = max(i for i in range(m) if labels[i] == target)
        empty = min(a for a in range(m, n) if labels[a] == hole)
        swapped = C[1].copy()
        swapped[:, [donor, empty]] = swapped[:, [empty, donor]]
        frozen = energy([C[0], swapped], nocc) - E
        position = nocc[0] * (n - nocc[0]) + donor * (n - m) + empty - m
        assert abs(A[position, position] - frozen) < 1e-7
        assert abs(B[position, position]) < 1e-9
        assert frozen < 0
        for v, H in ((w, A + B), (spectra[1][0], A - B)):
            block = pair_irrep == mode_irrep
            low = np.linalg.eigvalsh(2 * H[np.ix_(block, block)])[0]
            assert low <= 2 * frozen + 1e-8 and low < 0
        reached = descend(C, nocc, U[:, k])
        assert abs(reached - states[target]['E']) < 1e-7
        print(f'  mode {k + 1}: irrep {mode_irrep}, hole {hole} -> {target},'
              f' eigenvalue {w[k]:.5f} hartree')
        print(f'    beta orbital gap {eps[empty] - eps[donor]:.5f} hartree;'
              f' frozen energy change {frozen:.5f} hartree')
        print(f'    energy after descent {reached:.6f} hartree')

print(f'largest Hessian finite-difference deviation: {worst_fd:.1e} hartree')
print(f'largest energy-curvature deviation: {worst_curvature:.1e} hartree')
print('all good')
```

It prints:

```
OH length 1.81 bohr; HOH angle 104.5 degrees
cc-pVDZ basis functions: 24; real rotation parameters: 175
neutral RHF energy: -76.026770 hartree
2B1: UHF energy -75.631883 hartree; <S^2> 0.7561
  SCF-difference ionization energy 0.39489 hartree = 10.75 eV
  minus neutral orbital energy 0.49311 hartree
  index: real 0, imaginary 0, complex total 0
  lowest real Hessian eigenvalues (hartree): 0.16720, 0.49665, 0.90792
  lowest imaginary Hessian eigenvalues (hartree): 0.19708, 0.52162, 1.13030
  lowest real eigenvalue in A1 block: 0.90792 hartree
2A1: UHF energy -75.547317 hartree; <S^2> 0.7533
  SCF-difference ionization energy 0.47945 hartree = 13.05 eV
  minus neutral orbital energy 0.56650 hartree
  index: real 1, imaginary 1, complex total 2
  lowest real Hessian eigenvalues (hartree): -0.16919, 0.31391, 0.87852
  lowest imaginary Hessian eigenvalues (hartree): -0.14104, 0.35596, 0.96094
  lowest real eigenvalue in A1 block: 1.03030 hartree
  mode 1: irrep B1, hole A1 -> B1, eigenvalue -0.16919 hartree
    beta orbital gap 0.55968 hartree; frozen energy change -0.03591 hartree
    energy after descent -75.631883 hartree
2B2: UHF energy -75.389730 hartree; <S^2> 0.7548
  SCF-difference ionization energy 0.63704 hartree = 17.33 eV
  minus neutral orbital energy 0.69897 hartree
  index: real 2, imaginary 2, complex total 4
  lowest real Hessian eigenvalues (hartree): -0.46767, -0.30717, 0.80691
  lowest imaginary Hessian eigenvalues (hartree): -0.44697, -0.27417, 0.90531
  lowest real eigenvalue in A1 block: 0.90257 hartree
  mode 1: irrep A2, hole B2 -> B1, eigenvalue -0.46767 hartree
    beta orbital gap 0.38645 hartree; frozen energy change -0.18569 hartree
    energy after descent -75.631883 hartree
  mode 2: irrep B2, hole B2 -> A1, eigenvalue -0.30717 hartree
    beta orbital gap 0.44856 hartree; frozen energy change -0.10104 hartree
    energy after descent -75.547317 hartree
largest Hessian finite-difference deviation: 3.2e-05 hartree
largest energy-curvature deviation: 1.8e-05 hartree
all good
```
